# Driving force at the sides of a straight blister

## Result

A straight blister of half-width $b$ with clamped sides has formed in a film of thickness $h$. Let $\sigma>0$ be the compressive residual stress across the blister, $E'$ the plane-strain modulus and $\sigma_c$ the buckling stress. For $\sigma\ge\sigma_c$ the energy release rate at each side is

$$G=\frac{h}{2E'}(\sigma-\sigma_c)(\sigma+3\sigma_c),\qquad \sigma_c=\frac{\pi^2E'}{12}\left(\frac hb\right)^2 .$$

For $\sigma<\sigma_c$ the film stays flat and $G=0$. With $\sigma$, $h$ and $E'$ fixed and $b$ varied, $G$ peaks at $\sigma=3\sigma_c$:

$$G_{\max}=\tfrac43G_0,\qquad G_0=\frac{h\sigma^2}{2E'} .$$

Premises: linear elasticity, a thin film with small slopes, a rigid substrate, no pressure difference across the film, and no strain change along the blister.

## Dimensional analysis

The five quantities $G,h,b,\sigma,E'$ contain two independent dimensions, force and length. Three groups remain, so $G/G_0$ is a function of $\sigma/E'$ and $b/h$. The result merges these two into one:

$$\frac{G}{G_0}=(1-s)(1+3s),\qquad s=\frac{\sigma_c}{\sigma}=\frac{\pi^2}{12}\frac{E'}{\sigma}\left(\frac hb\right)^2 .$$

Onset is at $s=1$. Solving this for each parameter in turn, with the others fixed, gives

$$b_c=\pi h\sqrt{\frac{E'}{12\sigma}},\qquad h_c=\frac b\pi\sqrt{\frac{12\sigma}{E'}},\qquad E_c=\frac{12\sigma b^2}{\pi^2h^2}.$$

## Limits and crossovers

Put $\beta=b/b_c$, $\tau=\sigma/\sigma_c$, $\eta=h/h_c$ and $e=E'/E_c$. Each row varies one parameter. The crossover is the point where the two leading terms are equal.

| Varied | Scaled $G$ | Near onset | Far from onset | Crossover |
|---|---|---|---|---|
| $b$ | $G/G_0$ | $8(\beta-1)-24(\beta-1)^2$ | $1+2\beta^{-2}$ | $\beta=9/8$ |
| $\sigma$ | $2E'G/(h\sigma_c^2)$ | $4(\tau-1)+(\tau-1)^2$ | $\tau^2+2\tau$ | $\tau=2$ |
| $h$ | $2E'G/(h_c\sigma^2)$ | $8(1-\eta)-24(1-\eta)^2$ | $\eta+2\eta^3$ | $\eta=8/9$ |
| $E'$ | $2E_cG/(h\sigma^2)$ | $4(1-e)+(1-e)^2$ | $e^{-1}+2$ | $e=1/2$ |

Small $b$, small $\sigma$, large $h$ and large $E'$ lie beyond onset on the flat side, where $G=0$.

The peak depends on what is varied. Against $b$ it lies at $\beta=\sqrt3$. Against $h$ it lies at $\eta^2=(3+2\sqrt6)/15$. On the buckled side $G$ rises steadily with $\sigma$ and falls steadily with $E'$.

## Numbers: molybdenum on soda-lime glass

The model film is a single crystal with an assumed (001) surface and an assumed blister axis along [100]; the glass is taken as rigid. The compiled room-temperature values of Blaschke are $C_{11}=$ 463.7 GPa and $C_{12}=$ 157.8 GPa. Zero normal stress requires $\varepsilon_z=-(C_{12}/C_{11})\varepsilon_x$, so

$$E'=C_{11}-\frac{C_{12}^2}{C_{11}},$$

which is 410 GPa.

For $h=$ 200 nm and $\sigma=$ 1 GPa, onset is at $b_c=$ 3670 nm, the width crossover at 4130 nm and the peak at 6360 nm. The energy scale is $G_0=$ 0.244 J/m² and the peak is $G_{\max}=$ 0.325 J/m².

| $b$ (nm) | $\sigma_c$ (GPa) | $G$ (J/m²) |
|---|---|---|
| 4000 | 0.843 | 0.135 |
| 10000 | 0.135 | 0.296 |
| 40000 | 0.00843 | 0.248 |

At fixed $b=$ 10000 nm and the same $\sigma$, the thickness limit is $h_c=$ 545 nm, and $G$ peaks against thickness at 395 nm.

## Proof

**Shape.** Let $x$ run across the blister and $w$ be the deflection. In-plane equilibrium makes the compressive membrane stress $\sigma_m$ uniform, and

$$\frac{E'h^3}{12}w''''+\sigma_mhw''=0,\qquad w(\pm b)=w'(\pm b)=0 .$$

With $k^2=12\sigma_m/(E'h^2)$, symmetric solutions need $\sin kb=0$, first met at $kb=\pi$. Antisymmetric ones need $\sin q-q\cos q=0$ with $q=kb$. This function vanishes at $q=0$ and has derivative $q\sin q>0$ on $(0,\pi)$, so it has no root in $(0,\pi]$. The lowest mode is therefore

$$w=\frac A2\left(1+\cos\frac{\pi x}{b}\right),\qquad \sigma_m=\sigma_c .$$

**Amplitude.** The clamped sides do not move, so the mean stretch from deflection equals the released membrane strain:

$$\frac1{2b}\int_{-b}^{b}\frac{w'^2}{2}\,dx=\frac{\pi^2A^2}{16b^2}=\frac{\sigma-\sigma_c}{E'} .$$

The largest slope, $\pi A/(2b)=2\sqrt{(\sigma-\sigma_c)/E'}$, is below 0.0988 in the model film.

**Energy.** Per unit blister length, membrane relaxation releases $bh(\sigma^2-\sigma_c^2)/E'$. Bending stores

$$\frac{E'h^3}{24}\int_{-b}^{b}w''^2dx=\frac{2bh\sigma_c(\sigma-\sigma_c)}{E'} .$$

The net release is $U=bh(\sigma-\sigma_c)^2/E'$. Advancing both sides by $db$ opens an area $2\,db$ per unit length. Since $d\sigma_c/db=-2\sigma_c/b$,

$$G=\frac12\frac{dU}{db}=\frac h{2E'}\left[(\sigma-\sigma_c)^2+4\sigma_c(\sigma-\sigma_c)\right],$$

which factors into the stated result.

**Peak.** Completing the square gives

$$\frac G{G_0}=\frac43-3\left(s-\frac13\right)^2 ,$$

so the maximum is at $s=1/3$.

**Limits.** The four scaled forms, in table order, are

$$1+2\beta^{-2}-3\beta^{-4},\quad \tau^2+2\tau-3,\quad \eta+2\eta^3-3\eta^5,\quad e^{-1}+2-3e .$$

Their Taylor expansions to second order about 1 give the near-onset column; their two dominant terms far from onset give the next. The thickness form has derivative $1+6\eta^2-15\eta^4$, whose one positive root in $\eta^2$ is $(3+2\sqrt6)/15$; the derivative changes there from positive to negative.